# Why the Base-Gradient Shift Drives Meandering of a One-Sided Step: test program

```python
"""
Result under test: an isolated step fed only from its lower terrace has
    rate(k) = D*[ G*(Lam - 1/xs) - th_eq*Gam*k^2*Lam ],  Lam = sqrt(k^2 + 1/xs^2),
and the positive term G*Lam is lost if the perturbed boundary condition is
imposed at the unperturbed position without the base-gradient shift.
Symbols: D adatom diffusivity, TAU lifetime before desorption, XS = sqrt(D*TAU),
TH_EQ equilibrium coverage at a straight step, DELTA = F*TAU - TH_EQ (F is the
deposition rate in monolayers/s), G = DELTA/XS base gradient at the step,
GAM = OMEGA*BETA/(kB*T) capillary length, OMEGA area per atom, BETA step energy.
The step is z = h(x); the lower terrace is z > h. Units: nm, s, eV, K.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Illustrative parameters, not typical of GaN growth: D implies a hopping barrier
# near 1.5 eV, and TH_EQ and BETA are set independently, although simple bond
# models link them and don't give this pair
T = 1000.0
KT = k_joule * T / charge
D, TAU, TH_EQ, SUPER = 1.0e4, 0.25, 0.02, 0.5
OMEGA, BETA, SPACING, E_ES = 0.09, 1.0, 0.32, 0.5
XS = np.sqrt(D * TAU)
DELTA = SUPER * TH_EQ
G = DELTA / XS
GAM = OMEGA * BETA / KT
P = DELTA * XS / (TH_EQ * GAM)


def rate_formula(k, bc=1, flux=1):
    """Derived rate; bc or flux = 0 drops that shift to the real step."""
    lam = np.sqrt(k**2 + 1 / XS**2)
    return D * (G * (bc * lam - flux / XS) - TH_EQ * GAM * k**2 * lam)


def leak_formula(k, ell):
    """Extra rate from an upper side with attachment length ell."""
    lam = np.sqrt(k**2 + 1 / XS**2)
    base = DELTA / (1 + ell / XS) / XS**2
    return D * (base - lam * (TH_EQ * GAM * k**2 + G) / (1 + ell * lam))


def peak(gam):
    """Closed form for the fastest ripple: wavenumber and rate."""
    p = DELTA * XS / (TH_EQ * gam)
    u = np.sqrt((p + 1) / 3)
    rate = D * TH_EQ * gam / XS**3 * (u - 1) * (p - u * (u + 1))
    return np.sqrt(u**2 - 1) / XS, rate


# Solver on the curved step: exact decaying solutions of the diffusion equation,
# boundary condition imposed by collocation, nothing linearized in h.
M = 8
MODES = np.arange(M)
PHASE = (np.arange(M) + 0.5) * np.pi / M
COS = np.cos(np.outer(PHASE, MODES))
SIN = np.sin(np.outer(PHASE, MODES))


def step_coverage(b, k, cosines, sines):
    hx = -sines @ (MODES * k * b)
    hxx = -cosines @ ((MODES * k)**2 * b)
    return TH_EQ * (1 - GAM * hxx / (1 + hx**2)**1.5)


def solve_terrace(b, k, bc=1, flux=1, side=1, ell=0.0, delta=DELTA):
    """b: cosine coefficients of h. Returns those of dh/dt, and field weights."""
    h = COS @ b
    hx = -SIN @ (MODES * k * b)
    lam = np.sqrt((MODES * k)**2 + 1 / XS**2)

    def field_and_flux(z):
        decay = np.exp(-side * np.outer(z, lam))
        normal = -lam * COS + side * hx[:, None] * (MODES * k) * SIN
        return COS * decay, normal * decay

    value, slope = field_and_flux(bc * h)
    matrix = value - ell * slope / np.sqrt(1 + hx**2)[:, None]
    rhs = TH_EQ + delta - step_coverage(b, k, COS, SIN)
    weights = np.linalg.solve(matrix, rhs)
    speed = -D * field_and_flux(flux * h)[1] @ weights
    return np.linalg.solve(COS, speed), weights


def rate_numeric(k, mode=1, **options):
    eps = 1e-3
    b = np.zeros(M)
    b[mode] = eps
    up = solve_terrace(b, k, **options)[0][mode]
    down = solve_terrace(-b, k, **options)[0][mode]
    return (up - down) / (2 * eps)


# All four bookkeeping choices, including a uniform displacement (k = 0)
for bc in (0, 1):
    for flux in (0, 1):
        for k in (0.005, 0.03, 0.06, 0.15):
            assert np.isclose(rate_numeric(k, bc=bc, flux=flux),
                              rate_formula(k, bc, flux), rtol=1e-4, atol=1e-8)
        assert np.isclose(rate_numeric(0.05, mode=0, bc=bc, flux=flux),
                          rate_formula(0.0, bc, flux), rtol=1e-4, atol=1e-8)
for k in np.linspace(0.002, 0.3, 60):
    assert rate_numeric(k, bc=0, flux=0) < 0
    assert rate_numeric(k, bc=0, flux=1) < 0

# Peak, cutoff, long-wave law and threshold against the curved-step solver
k_max, rate_max = peak(GAM)
best = minimize_scalar(lambda q: -rate_numeric(q), bounds=(0.01, 0.12),
                       method="bounded", options={"xatol": 1e-7})
assert np.isclose(best.x, k_max, rtol=1e-3)
assert np.isclose(-best.fun, rate_max, rtol=1e-4)
u_cut = (-1 + np.sqrt(1 + 4 * P)) / 2
k_cut = np.sqrt(u_cut**2 - 1) / XS
assert np.isclose(brentq(rate_numeric, 0.06, 0.2), k_cut, rtol=1e-4)
k_small = 0.02 / XS
long_wave = D * TH_EQ * GAM * (P - 2) * k_small**2 / (2 * XS)
assert np.isclose(rate_numeric(k_small), long_wave, rtol=1e-3)
for p_trial, sign in ((1.9, -1), (2.1, 1)):
    trial = p_trial * TH_EQ * GAM / XS
    assert sign * rate_numeric(0.1 / XS, delta=trial) > 0

# Leak through the upper side; with step motion neglected, a fully open upper
# side cancels the drive
ell_es = SPACING * np.exp(E_ES / KT)
for ell in (0.0, ell_es):
    for k in (0.02, k_max):
        assert np.isclose(rate_numeric(k, side=-1, ell=ell),
                          leak_formula(k, ell), rtol=1e-4)
lam_max = np.sqrt(k_max**2 + 1 / XS**2)
rate_open = rate_numeric(k_max) + rate_numeric(k_max, side=-1)
assert np.isclose(rate_open, -2 * D * TH_EQ * GAM * k_max**2 * lam_max, rtol=1e-4)

# Finite bump: boundary condition between collocation points, crest and trough
bump = np.zeros(M)
bump[1] = 2.0
true_speed, true_weights = solve_terrace(bump, k_max)
naive_speed, _ = solve_terrace(bump, k_max, bc=0, flux=0)
angles = np.linspace(0, np.pi, 101)
cos_d, sin_d = np.cos(np.outer(angles, MODES)), np.sin(np.outer(angles, MODES))
lam_n = np.sqrt((MODES * k_max)**2 + 1 / XS**2)
on_step = TH_EQ + DELTA - (cos_d * np.exp(-np.outer(cos_d @ bump, lam_n))) @ true_weights
assert np.max(abs(on_step - step_coverage(bump, k_max, cos_d, sin_d))) < 1e-5 * DELTA
alternate = (-1.0)**MODES
crest, trough = true_speed.sum(), true_speed @ alternate
naive_crest, naive_trough = naive_speed.sum(), naive_speed @ alternate
assert crest > trough and naive_crest < naive_trough

# Coverage error left at the crest by the unshifted condition
tiny = np.zeros(M)
tiny[1] = 1e-3
_, weights = solve_terrace(tiny, k_max, bc=0, flux=0)
crest_cov = TH_EQ + DELTA - np.exp(-lam_n * tiny[1]) @ weights
needed = step_coverage(tiny, k_max, np.ones((1, M)), np.zeros((1, M)))[0]
error_per_nm = (crest_cov - needed) / tiny[1]
assert np.isclose(error_per_nm, G, rtol=1e-3)


def evolve(duration, **options):
    """Follow the ripple in time; return its amplification."""
    steps, start = 500, 0.01
    dt = duration / steps
    b = np.zeros(M)
    b[1] = start

    def velocity(shape):
        v = solve_terrace(shape, k_max, **options)[0]
        v[0] = 0.0  # follow the mean position of the step
        return v

    for _ in range(steps):
        v1 = velocity(b)
        v2 = velocity(b + dt * v1 / 2)
        v3 = velocity(b + dt * v2 / 2)
        v4 = velocity(b + dt * v3)
        b = b + dt * (v1 + 2 * v2 + 2 * v3 + v4) / 6
    return b[1] / start


duration = 1 / rate_max
gain_true = evolve(duration)
gain_naive = evolve(duration, bc=0, flux=0)
assert np.isclose(gain_true, np.exp(rate_formula(k_max) * duration), rtol=1e-3)
assert np.isclose(gain_naive, np.exp(rate_formula(k_max, 0, 0) * duration), rtol=1e-3)


def moving_base():
    """Base speed and decay constant with step motion retained."""
    speed = 0.0
    for _ in range(60):
        q = (speed + np.sqrt(speed**2 + 4 * D / TAU)) / (2 * D)
        speed = D * DELTA * q / (1 - TH_EQ)
    return speed, q


def rate_attached(k, moving):
    """Finite differences in coordinates attached to the step."""
    speed, q = moving_base() if moving else (0.0, 1 / XS)
    n = 8000
    z = np.linspace(0, 15 * XS, n + 1)
    dz = z[1]
    base_slope = DELTA * q * np.exp(-q * z)
    cap = TH_EQ * GAM * k**2
    rate = 0.0
    for _ in range(12):
        store = rate if moving else 0.0
        bands = np.zeros((3, n - 1))
        bands[0, 1:] = D / dz**2 + speed / (2 * dz)
        bands[1] = -2 * D / dz**2 - (D * k**2 + 1 / TAU + store)
        bands[2, :-1] = D / dz**2 - speed / (2 * dz)
        rhs = -(store + D * k**2) * base_slope[1:-1]
        rhs[0] -= (D / dz**2 - speed / (2 * dz)) * cap
        phi = solve_banded((1, 1), bands, rhs)
        gradient = (-3 * cap + 4 * phi[0] - phi[1]) / (2 * dz)
        rate = (D * gradient + speed * cap) / (1 - TH_EQ * moving)
    return rate


def rate_moving_formula(k):
    """Shifted-boundary result with motion and adatom storage retained."""
    speed, q0 = moving_base()
    cap = TH_EQ * GAM * k**2
    rate = 0.0
    for _ in range(60):
        q = (speed + np.sqrt(speed**2 + 4 * D * (D * k**2 + 1 / TAU + rate))) / (2 * D)
        amplitude = cap - DELTA * q0
        rate = (D * (-DELTA * q0**2 - q * amplitude) + speed * cap) / (1 - TH_EQ)
    return rate


for k in (0.02, k_max):
    assert np.isclose(rate_attached(k, False), rate_formula(k), rtol=2e-3)
    assert np.isclose(rate_attached(k, True), rate_moving_formula(k), rtol=2e-3)
rate_moving = rate_attached(k_max, True)

# Edge diffusion: assumed diffusivity D and 0.1 mobile edge atoms per spacing
edge_density = 0.1 / SPACING
rate_edge = -OMEGA * D * edge_density * GAM * k_max**4
x = np.arange(64) * 2 * np.pi / k_max / 64
wave = np.fft.fftfreq(64, d=x[1]) * 2 * np.pi


def derivative(f):
    return np.fft.ifft(1j * wave * np.fft.fft(f)).real


ripple = 1e-3 * np.cos(k_max * x)
slope = derivative(ripple)
arc = np.sqrt(1 + slope**2)
potential = -OMEGA * BETA * derivative(slope) / arc**3
edge_current = -D * edge_density / KT * derivative(potential) / arc
edge_numeric = -OMEGA * derivative(edge_current)[0] / ripple[0]
assert np.isclose(edge_numeric, rate_edge, rtol=1e-3)


def nucleation(beta):
    """Island barrier and rough count in one growth time far from the step.

    The count takes the far-field coverage over an area of XS times one ripple
    wavelength. Close to the step the coverage is lower, and the count is far lower.
    """
    drive = KT * np.log(1 + SUPER)
    barrier = np.pi * beta**2 * OMEGA / drive
    radius = beta * OMEGA / drive
    top = minimize_scalar(lambda r: np.pi * r**2 * drive / OMEGA - 2 * np.pi * r * beta,
                          bounds=(0, 3 * radius), method="bounded")
    assert np.isclose(-top.fun, barrier, rtol=1e-5)
    density = (TH_EQ + DELTA) / OMEGA
    area = XS * 2 * np.pi / k_max
    return barrier, D * density**2 * np.exp(-barrier / KT) * area * duration


barrier_full, count_full = nucleation(BETA)
barrier_half, count_half = nucleation(BETA / 2)
k_stiff, rate_stiff = peak(3 * GAM)
wavelength = 2 * np.pi / k_max

print(f"temperature = {T:.0f} K; kB*T = {KT:.5f} eV")
print(f"diffusivity D = {D:.0f} nm^2/s; lifetime tau = {TAU:.2f} s")
print(f"diffusion length xs = {XS:.1f} nm")
print(f"equilibrium coverage = {TH_EQ:.3f}; excess Delta = {DELTA:.3f}")
print(f"deposition rate F = {(TH_EQ + DELTA) / TAU:.3f} monolayer/s")
print(f"area per atom = {OMEGA:.3f} nm^2; step energy = {BETA:.2f} eV/nm")
print(f"capillary length Gamma = {GAM:.4f} nm")
print(f"base gradient G = {G:.3e} 1/nm; step speed = {D * G:.3f} nm/s")
print(f"instability number p = {P:.3f} (threshold 2)")
print(f"threshold excess coverage = {2 * TH_EQ * GAM / XS:.3e}")
print(f"fastest wavenumber = {k_max:.5f} 1/nm; Lambda = {lam_max:.5f} 1/nm")
print(f"fastest wavelength = {wavelength:.1f} nm = {10 * wavelength:.0f} angstrom")
print(f"cutoff wavelength = {2 * np.pi / k_cut:.1f} nm")
print(f"shift term D*G*Lambda = {D * G * lam_max:+.5f} 1/s")
print(f"profile curvature term = {-D * G / XS:+.5f} 1/s")
print(f"capillary term = {rate_formula(k_max, 0, 0):+.5f} 1/s")
print(f"correct rate, formula = {rate_max:+.5f} 1/s")
print(f"correct rate, curved-step solver = {rate_numeric(k_max):+.5f} 1/s")
print(f"correct rate, attached coordinates = {rate_attached(k_max, False):+.5f} 1/s")
print(f"no shift in condition only = {rate_numeric(k_max, bc=0):+.5f} 1/s")
print(f"no shift in condition or flux = {rate_numeric(k_max, bc=0, flux=0):+.5f} 1/s")
print(f"shift in condition only = {rate_numeric(k_max, flux=0):+.5f} 1/s")
print(f"k=0 rate, no shift in condition only = {rate_formula(0., 0, 1):+.5f} 1/s")
print(f"k=0 rate, shift in condition only = {rate_formula(0., 1, 0):+.5f} 1/s")
print(f"unshifted crest coverage error = {error_per_nm:.3e} per nm of bump")
print(f"capillary coverage change = {TH_EQ * GAM * k_max**2:.3e} per nm of bump")
print(f"2 nm ripple, correct: crest {crest:.4f}, trough {trough:.4f} nm/s")
print(f"2 nm ripple, unshifted: crest {naive_crest:.4f}, trough {naive_trough:.4f} nm/s")
print(f"evolution time = {duration:.2f} s")
print(f"amplitude factor: correct {gain_true:.4f}, unshifted {gain_naive:.4f}")
print(f"upper side fully open: rate = {rate_open:+.5f} 1/s")
print(f"assumed extra barrier = {E_ES:.2f} eV; attachment length = {ell_es:.1f} nm")
print(f"rate with this barrier's leak = {rate_max + leak_formula(k_max, ell_es):+.5f} 1/s")
print(f"motion parameter V*xs/D = {G * XS:.4f}")
print(f"rate with motion and storage = {rate_moving:+.5f} 1/s")
print(f"assumed mobile edge atoms = {edge_density:.4f} 1/nm; edge diffusivity = D")
print(f"edge-diffusion contribution = {rate_edge:+.5f} 1/s")
print(f"tripled stiffness: wavelength = {2 * np.pi / k_stiff:.1f} nm")
print(f"tripled stiffness: rate = {rate_stiff:+.5f} 1/s")
print(f"island barrier = {barrier_full:.2f} eV; rough count = {count_full:.1e}")
print(f"half step energy: barrier = {barrier_half:.2f} eV; count = {count_half:.1e}")
print("success")
```

It prints:

```
temperature = 1000 K; kB*T = 0.08617 eV
diffusivity D = 10000 nm^2/s; lifetime tau = 0.25 s
diffusion length xs = 50.0 nm
equilibrium coverage = 0.020; excess Delta = 0.010
deposition rate F = 0.120 monolayer/s
area per atom = 0.090 nm^2; step energy = 1.00 eV/nm
capillary length Gamma = 1.0444 nm
base gradient G = 2.000e-04 1/nm; step speed = 2.000 nm/s
instability number p = 23.937 (threshold 2)
threshold excess coverage = 8.355e-04
fastest wavenumber = 0.05408 1/nm; Lambda = 0.05766 1/nm
fastest wavelength = 116.2 nm = 1162 angstrom
cutoff wavelength = 73.0 nm
shift term D*G*Lambda = +0.11532 1/s
profile curvature term = -0.04000 1/s
capillary term = -0.03523 1/s
correct rate, formula = +0.04009 1/s
correct rate, curved-step solver = +0.04009 1/s
correct rate, attached coordinates = +0.04009 1/s
no shift in condition only = -0.07523 1/s
no shift in condition or flux = -0.03523 1/s
shift in condition only = +0.08009 1/s
k=0 rate, no shift in condition only = -0.04000 1/s
k=0 rate, shift in condition only = +0.04000 1/s
unshifted crest coverage error = 2.000e-04 per nm of bump
capillary coverage change = 6.110e-05 per nm of bump
2 nm ripple, correct: crest 2.0782, trough 1.9194 nm/s
2 nm ripple, unshifted: crest 1.9290, trough 2.0710 nm/s
evolution time = 24.94 s
amplitude factor: correct 2.7183, unshifted 0.4153
upper side fully open: rate = -0.07046 1/s
assumed extra barrier = 0.50 eV; attachment length = 105.9 nm
rate with this barrier's leak = +0.03174 1/s
motion parameter V*xs/D = 0.0100
rate with motion and storage = +0.04142 1/s
assumed mobile edge atoms = 0.3125 1/nm; edge diffusivity = D
edge-diffusion contribution = -0.00251 1/s
tripled stiffness: wavelength = 222.5 nm
tripled stiffness: rate = +0.01192 1/s
island barrier = 8.09 eV; rough count = 2.7e-33
half step energy: barrier = 2.02 eV; count = 1.0e-02
success
```
